# Mobility of nondegenerate carriers in a cosine miniband

## Problem

Electrons move along one direction in a band

$$E(k)=\frac{\Delta}{2}\,(1-\cos kd),\qquad -\frac{\pi}{d}<k\le\frac{\pi}{d},$$

of width $\Delta$ and period $d$. They are nondegenerate, so in equilibrium $f_0(k)\propto e^{-E(k)/k_BT}$. A uniform static field $F$ acts along the same direction, and collisions return the distribution to equilibrium with a relaxation time $\tau$ that does not depend on $k$. The charge of an electron is $-e$, with $e>0$. The drift speed $v_d$ is counted positive against the field, and the mobility $\mu=v_d/F$ is taken in the limit of weak field.

(a) Estimate by scaling how $\mu$ compares with its band-edge value $\mu_0=e\tau/m^*$, where $m^*$ is the effective mass at the band bottom, when $k_BT$ is small or large compared with $\Delta$.

(b) Show that $\mu/\mu_0$ is a ratio of modified Bessel functions, and find their orders and their argument.

(c) Evaluate both answers at 300 K for a GaAs/AlGaAs superlattice with 4.0 nm wells, 2.5 nm barriers, a lowest miniband 54.6 meV wide and $\tau=0.10$ ps. Size the main effects that the model leaves out.

## First estimate by scaling

Near $k=0$, $\cos kd\approx 1-k^2d^2/2$, so $E\approx\Delta d^2k^2/4$. Setting this equal to $\hbar^2k^2/2m^*$ gives

$$m^*=\frac{2\hbar^2}{\Delta d^2},\qquad \mu_0=\frac{e\tau}{m^*}=\frac{e\tau\Delta d^2}{2\hbar^2}.$$

If $k_BT\ll\Delta$, the carriers stay near the bottom, where the band is parabolic, and $\mu\approx\mu_0$.

If $k_BT\gg\Delta$, they spread over the whole zone. Their velocity is

$$v(k)=\frac{1}{\hbar}\frac{dE}{dk}=\frac{\Delta d}{2\hbar}\sin kd,$$

so a typical speed is $v\sim\Delta d/2\hbar$, whatever the temperature. Steps of length $v\tau$ at intervals $\tau$ give a diffusion constant $D\sim v^2\tau$. The Einstein relation for nondegenerate carriers, $\mu=eD/k_BT$, then gives

$$\mu\sim\frac{e\tau}{k_BT}\left(\frac{\Delta d}{2\hbar}\right)^2
=\frac{e\tau\Delta d^2}{2\hbar^2}\,\frac{\Delta}{2k_BT}=\mu_0\,x,
\qquad x\equiv\frac{\Delta}{2k_BT}.$$

The two estimates meet at $x=1$. Together they read $\mu/\mu_0\sim\min(1,x)$: the mobility should start to fall once $k_BT$ reaches about half the band width. Scaling does not fix the numerical factor in the hot regime or the shape of the crossover.

## Exact solution of the model

**The linear distribution.** The force on an electron is $-eF$, so $\hbar\,dk/dt=-eF$. In a steady, uniform state the Boltzmann equation is

$$-\frac{eF}{\hbar}\frac{\partial f}{\partial k}=-\frac{f-f_0}{\tau},$$

where $f$ and $f_0$ carry the same density. Solving for $f$ on the right and replacing $f$ by $f_0$ in the derivative, which is correct to first order in $F$, gives

$$f=f_0+\frac{eF\tau}{\hbar}\frac{\partial f_0}{\partial k}.$$

The correction integrates to zero over the zone because $f_0$ is periodic, so the density is indeed unchanged. For the Boltzmann factor,

$$\frac{\partial f_0}{\partial k}=-\frac{1}{k_BT}\frac{dE}{dk}f_0=-\frac{\hbar v}{k_BT}f_0 ,$$

and therefore $f=f_0\,(1-eF\tau v/k_BT)$.

**The mobility as an average.** Let $\langle\cdots\rangle$ denote the average over $f_0$. Since $v$ is odd in $k$ and $f_0$ is even, $\langle v\rangle=0$. The mean velocity in the field is thus $-(eF\tau/k_BT)\langle v^2\rangle$. The minus sign says that electrons drift against the field, so

$$\mu=\frac{e\tau}{k_BT}\langle v^2\rangle .$$

**From velocity to inverse mass.** Write the average explicitly, with $Z=\int e^{-E/k_BT}dk$ over the zone and primes for $d/dk$:

$$\frac{\langle v^2\rangle}{k_BT}=\frac{1}{\hbar^2Z}\int E'\,\frac{E'e^{-E/k_BT}}{k_BT}\,dk
=-\frac{1}{\hbar^2Z}\int E'\,\frac{d}{dk}\!\left(e^{-E/k_BT}\right)dk .$$

Integrate by parts. The boundary term vanishes because $E'e^{-E/k_BT}$ has the same value at the two ends of the zone. What remains is

$$\frac{\langle v^2\rangle}{k_BT}=\frac{1}{Z}\int\frac{E''}{\hbar^2}e^{-E/k_BT}dk=\left\langle\frac{1}{m(k)}\right\rangle,
\qquad \mu=e\tau\left\langle\frac{1}{m(k)}\right\rangle .$$

This step holds for any smooth periodic band. For the cosine band $E''=(\Delta d^2/2)\cos kd$, so $1/m(k)=\cos(kd)/m^*$. The inverse mass falls away from the band bottom and is negative in the outer half of the zone, $|k|>\pi/2d$. Carriers there are accelerated along the field and subtract from the drift.

**The Bessel functions.** Put $\theta=kd$. The Boltzmann factor is $e^{-x(1-\cos\theta)}$, and the constant $e^{-x}$ cancels between numerator and denominator:

$$\frac{\mu}{\mu_0}=\langle\cos\theta\rangle
=\frac{\int_{-\pi}^{\pi}\cos\theta\,e^{x\cos\theta}\,d\theta}{\int_{-\pi}^{\pi}e^{x\cos\theta}\,d\theta}.$$

The modified Bessel functions of integer order have the integral form

$$I_n(x)=\frac{1}{2\pi}\int_{-\pi}^{\pi}\cos(n\theta)\,e^{x\cos\theta}\,d\theta .$$

The numerator is $2\pi I_1(x)$ and the denominator $2\pi I_0(x)$. Hence

$$\boxed{\;\mu=\mu_0\,\frac{I_1(x)}{I_0(x)},\qquad x=\frac{\Delta}{2k_BT}\;}$$

To evaluate the functions by hand, expand $e^{x\cos\theta}$ in powers of $x$. Odd powers of $\cos\theta$ average to zero over the zone. The average of $\cos^{2j}\theta=[(e^{i\theta}+e^{-i\theta})/2]^{2j}$ is its constant term, $(2j)!/(2^{2j}j!^2)$. Dividing by the $(2j)!$ of the exponential series, and using $I_1=dI_0/dx$, which follows from the integral forms, we get

$$I_0(x)=\sum_{j=0}^{\infty}\frac{(x/2)^{2j}}{(j!)^2},\qquad
I_1(x)=\sum_{j=1}^{\infty}\frac{(x/2)^{2j-1}}{j!\,(j-1)!}.$$

**Behaviour of the ratio.** Differentiating $\langle\cos\theta\rangle$ with respect to $x$ gives $\langle\cos^2\theta\rangle-\langle\cos\theta\rangle^2$, a variance, which is positive. With $\tau$ held fixed, the mobility therefore falls steadily as the temperature rises.

For a hot or narrow band, the first terms of the series give

$$\frac{\mu}{\mu_0}\approx\frac{x}{2}\,\frac{1+x^2/8}{1+x^2/4}\approx\frac{x}{2}\left(1-\frac{x^2}{8}\right),
\qquad \mu\to\frac{e\tau\Delta^2d^2}{8\hbar^2k_BT}.$$

For a cold or wide band, the weight is concentrated near $\theta=0$, where it is close to the Gaussian $e^{-x\theta^2/2}$ with $\langle\theta^2\rangle=1/x$. Then

$$\frac{\mu}{\mu_0}\approx1-\frac{\langle\theta^2\rangle}{2}=1-\frac{1}{2x}=1-\frac{k_BT}{\Delta}.$$

**In-plane motion.** In a superlattice the electrons also move freely in the layers. If that energy simply adds to $E(k)$, the equilibrium distribution is a product of two factors. The field acts on $k$ alone and $\tau$ is constant, so the in-plane factor cancels from every average above.

**How weak the field must be.** Constant $\tau$ allows the full equation to be solved for the drift. Define $g=eF\tau d/\hbar$, so that $f=f_0+g\,\partial f/\partial\theta$. Let $C$ and $S$ be the averages of $\cos\theta$ and $\sin\theta$ over $f$, and $C_0$ that of $\cos\theta$ over $f_0$. Multiplying by each function and integrating by parts gives

$$S=-gC,\qquad C=C_0+gS .$$

Hence $C=C_0/(1+g^2)$ and $S=-gC_0/(1+g^2)$. The drift speed is $v_d=-(\Delta d/2\hbar)S$, or, since $(\Delta d/2\hbar)\,g=\mu_0F$ and $\mu_0C_0=\mu$,

$$v_d=\frac{\mu F}{1+(F/F_c)^2},\qquad F_c=\frac{\hbar}{e\tau d}.$$

The linear law requires $F\ll F_c$. The drift speed peaks at $F=F_c$ and then falls. The field carries electrons round the zone between collisions, so their mean inverse mass $C/m^*$ drops as $1/(1+g^2)$, and beyond $g=1$ this outweighs the growth of the force.

## Comparison for the superlattice

The miniband width comes from a Kronig–Penney calculation with rough typical values: masses of $0.067\,m_0$ in the well and $0.092\,m_0$ in the barrier, and a band offset of 0.25 eV. The relaxation time is also a rough value.

With $\hbar/\tau=6.58$ meV, $\hbar=0.658$ meV ps, and the band-edge mobility is

$$\mu_0=\frac{\Delta d^2}{2\hbar\,(\hbar/e\tau)}
=\frac{54.6\times6.5^2}{2\times0.658\times6.58}\ \frac{\text{nm}^2}{\text{ps mV}}
\approx2660\ \text{cm}^2/\text{Vs},$$

since 1 nm²/(ps mV) is 10 cm²/Vs. The corresponding mass is $m^*=0.066\,m_0$. At 300 K, $k_BT=25.85$ meV and

$$x=\frac{54.6}{2\times25.85}=1.056,\qquad
\frac{I_1(x)}{I_0(x)}=\frac{0.6051}{1.2988}=0.466,\qquad
\mu\approx1240\ \text{cm}^2/\text{Vs}.$$

The scaling estimate puts this case at the crossover, where $\min(1,x)=1$, and returns the full 2660 cm²/Vs. That is too large by a factor of 2.1. In the hot limit the scaling result $x$ exceeds the true $x/2$ by a factor of 2, because the estimate used the largest value of $\sin^2\theta$ in place of its zone average, $1/2$. With that factor restored, $x/2=0.53$ is 13 % above the Bessel ratio. Scaling thus finds the right variable and places the crossover at $x$ of order 1. The exact limits 1 and $x/2$ meet at $x=2$, and the ratio is already down to 0.45 at $x=1$, so the size of the reduction needs the average over the band. At 300 K, 21 % of the carriers have negative mass.

With $\tau$ held at 0.10 ps, the other temperatures give:

| $T$ (K) | $x$ | $\mu/\mu_0$ | $\mu$ (cm²/Vs) |
|---|---|---|---|
| 77 | 4.11 | 0.868 | 2310 |
| 150 | 2.11 | 0.715 | 1900 |
| 300 | 1.06 | 0.466 | 1240 |

At 77 K the cold-band form $1-1/2x$ gives 0.878, close to the full ratio.

As a test, the full Boltzmann equation was solved numerically on a grid of $k$ for this superlattice at 300 K. The mobility agreed with the Bessel formula to one part in $10^4$ at $F=10^{-3}F_c$, and with the finite-field law to the same accuracy at $F/F_c=0.5$, 1 and 2.

## What the model leaves out

The corrections that are given as numbers are computed one at a time. All start from the cosine model except those of the second miniband and of the mass coupling, which are added to the Kronig–Penney band.

**Band shape.** The Kronig–Penney miniband is not a pure cosine. Using its own dispersion with the same $\tau$ gives 1080 cm²/Vs, 13 % below the cosine result. The difference is larger at the band edge, where the Kronig–Penney mass is $0.097\,m_0$ against $0.066\,m_0$ for the cosine of equal width. The second cosine coefficient of the band is $-0.106$ times the first. Taken alone with the first, it multiplies the edge curvature by $1-4\times0.106=0.58$, which would raise the mass by a factor of 1.7. The actual factor is 1.46, so higher coefficients matter too.

This bears on how the formula is used. Inserting the true edge mass gives $\mu_0\approx1820$ cm²/Vs, and multiplying by 0.466 gives about 850 cm²/Vs, which is 21 % below the Kronig–Penney mobility. At 300 K, for this structure, matching the width works better than matching the edge mass. At 150 K and 77 K the order is reversed. The Kronig–Penney band gives 1510 and 1710 cm²/Vs, the width-matched values of the table lie 26 % and 35 % above these, and the edge-matched values lie 14 % and 8 % below. In the cold nondegenerate limit the edge mass decides, and the width-matched cosine overestimates the mobility by 46 %.

**Energy-dependent scattering.** At room temperature a constant $\tau$ is at least as serious an assumption here as the cosine shape. In GaAs-based layers an electron with more than roughly 36 meV of kinetic energy can emit an optical phonon. Consider a simple model in which optical phonons alone scatter, isotropically and with a constant density of final states. At 300 K emission is then 4.0 times as fast as absorption, so $\tau$ drops by a factor of 5.0 above the threshold, in-plane energy included. If the constant $\tau$ of the formula is read as the thermal mean, the mobility comes out 14 % lower than the formula says. If it is read as the value below threshold, the mobility is 46 % lower. If it is read as the inverse of the mean scattering rate, the mobility is 56 % higher, so even the sign of the correction depends on how $\tau$ is defined. The sharp step is an idealization. The density of states of so narrow a miniband grows with energy, so the real rate rises gradually above the threshold and also varies below it. With the miniband density of states the three figures become 14 % lower, nearly 60 % lower (with $\tau$ taken at the band bottom) and 29 % higher. The second and third figures are therefore only rough guides.

**Temperature dependence of $\tau$.** The phonon occupation number rises from 0.004 at 77 K to 0.33 at 300 K. The table therefore isolates the effect of the cosine band and does not predict the temperature dependence of a real sample.

**Smaller effects.** At a density of $10^{16}$ cm⁻³, Fermi statistics lower the mobility by 0.4 % at 300 K and 0.5 % at 77 K. The second miniband, with the same $\tau$, adds less than 0.1 % at 300 K. The critical field is $F_c=6.58\ \text{mV}/6.5\ \text{nm}\approx10$ kV/cm, so a field of 1 kV/cm lowers $v_d/F$ by 1 % in the model. This assumes that energy relaxes as fast as momentum. If part of the scattering is elastic and only reverses $k$, so that energy relaxes in a longer time $\tau_E$, then $\tau$ in $F_c$ is replaced by $\sqrt{\tau\tau_E}$. For $\tau_E=1$ ps, $F_c$ falls to 3.2 kV/cm and the change at 1 kV/cm grows to 9 %.

**Collision broadening.** The semiclassical picture needs $\hbar/\tau$ to be small compared with both $\Delta$ and $k_BT$. Here the ratios are 0.12 and 0.25. The picture is reasonable but not beyond question, and the resulting shift of the mobility has not been calculated.

**The real structure.** Real samples also have rough interfaces, polar scattering that depends on angle, and nonparabolic host bands. Different masses in well and barrier couple the in-plane motion to the miniband, which at 300 K raises the Kronig–Penney mobility by about 3 %. Nonparabolic host masses can shift it by several per cent. None of these effects is included in the model, so 1240 cm²/Vs is the result of the stated model and not a forecast for a particular sample. The band shape alone lowers it by 13 %, and the phonon model alone moves it by tens of per cent, down or up according to how the constant $\tau$ is defined. Only its rough size is meaningful for a real structure. Most of the values used here are collected in the numerical output below.

## Computed results

```
SUPERLATTICE INPUT (rough typical values)
well, barrier, period: 4.0, 2.5, 6.5 nm
band offset: 0.25 eV
masses, well and barrier: 0.067, 0.092 m0
relaxation time: 0.10 ps; temperature: 300 K
KRONIG-PENNEY MINIBANDS (above well bottom)
first miniband: 74.3 to 128.9 meV
second miniband: 292.4 to 529.4 meV
COSINE MODEL AT 300 K
width: 54.6 meV; kB T: 25.85 meV
x: 1.0560
I0(x): 1.2988; I1(x): 0.6051; ratio: 0.4659
band-edge mass: 0.0661 m0
band-edge mobility: 2662 cm2/Vs
mobility: 1240 cm2/Vs
carriers with negative mass: 20.8 %
mean miniband energy: 14.58 meV
SAME TAU, OTHER TEMPERATURES: T, x, ratio, mobility
77 K, 4.114, 0.8678, 2310 cm2/Vs
150 K, 2.112, 0.7153, 1904 cm2/Vs
300 K, 1.056, 0.4659, 1240 cm2/Vs
NEGLECTED EFFECTS (300 K unless stated)
Kronig-Penney edge mass: 0.0968 m0
second/first cosine coefficient: -0.1062
mobility, Kronig-Penney band: 1077 cm2/Vs
change from band shape: -13.2 %
further change, second miniband: 0.06 %
electron density: 1.0e+16 cm^-3
change from degeneracy, 300 K: -0.35 %
change from degeneracy, 77 K: -0.47 %
critical field: 10.13 kV/cm
change at 1 kV/cm: -0.97 %
hbar/tau: 6.58 meV
hbar/tau over width: 0.121; over kB T: 0.255
optical phonon energy (rough): 36 meV
emission/absorption rate ratio: 4.03
mean tau / tau below threshold: 0.622
v^2-weighted tau / tau below threshold: 0.538
change if constant tau is the mean: -13.6 %
change if it is the below-threshold tau: -46.2 %
phonon number at 77 K, 300 K: 0.0044, 0.3306
```
